Appendix. Relaxation oscillator with a TaOx threshold switch and a transistor load

PROBLEM

A two-terminal TaOx threshold switch connects a circuit node to ground. A capacitance C lies in parallel with the switch. A p-channel transistor, with its source at the supply VDD and its drain at the node, feeds current into the node. The node voltage v is measured from ground, and currents are positive when they flow from the supply towards ground.

The switch is a model device with two ohmic states. In the off state it has resistance Roff, and it turns on when v rises to the threshold voltage Vth. In the on state it has resistance Ron, and it turns off when v falls to the hold voltage Vh, with Vh < Vth. Both transitions are instantaneous. Its assumed parameters are

Vth = 1.2 V, Vh = 0.6 V
Roff = 100 kΩ, Ron = 2 kΩ

The node capacitance is assumed to be C = 1 pF.

The overdrive Vov is the source-to-gate voltage minus the magnitude of the transistor's own turn-on voltage. In saturation, that is for VDD − v ≥ Vov > 0, the transistor current is

iL(v) = I0 [1 + λ(VDD − v)], I0 = K Vov²/2   (1)

with the assumed parameters K = 1 mA/V² and λ = 0.1 V⁻¹. The supply is VDD = 2.0 V.

(a) Derive the period of oscillation and the condition for its existence.
(b) Find the range of Vov in which the circuit oscillates.
(c) Calculate the period and the frequency at Vov = 0.3 V, and locate the crossing of the load line with the switch characteristic.
(d) The circuit starts with v = 0 and the switch off. Find the final state for Vov = 0.1 V and for Vov = 0.75 V.
(e) Find the overdrive that gives the shortest period.

SOLUTION

(a) Period and existence condition

Equation (1) is a straight line in v. It can be written as the current of a resistor RL connected to a voltage VL:

iL(v) = (VL − v)/RL, RL = 1/(λ I0), VL = VDD + 1/λ   (2)

The saturated transistor therefore acts as a resistive load with an effective supply VL, which is higher than VDD. The voltage VL does not depend on the overdrive, whereas RL does.

Let R stand for Roff or Ron, according to the state. Current balance at the node gives

C dv/dt = (VL − v)/RL − v/R   (3)

Collecting the terms in v turns this into

C dv/dt = (V∞ − v)/(RL||R), V∞ = VL R/(RL + R)   (4)

where RL||R = RL R/(RL + R). The voltage V∞ is the divider voltage of the state. It is called Va for R = Roff and Vb for R = Ron:

Va = VL Roff/(RL + Roff), Vb = VL Ron/(RL + Ron)   (5)

For a start at v0, the solution of equation (4) is

v(t) = V∞ + (v0 − V∞) exp(−t/τ), τ = C(RL||R)   (6)

If v1 lies between v0 and V∞, the voltage reaches v1 after the time

t = τ ln[(V∞ − v0)/(V∞ − v1)]   (7)

The capacitor keeps v continuous when the switch changes state. The off interval therefore begins at Vh and ends at Vth, and the on interval begins at Vth and ends at Vh. Equation (7) gives their durations:

t_off = C(RL||Roff) ln[(Va − Vh)/(Va − Vth)]   (8)
t_on = C(RL||Ron) ln[(Vth − Vb)/(Vh − Vb)]   (9)

The period is T = t_off + t_on.

In the off state, v rises from Vh to Vth in a finite time if and only if Va > Vth. In the on state, v falls from Vth to Vh in a finite time if and only if Vb < Vh. Oscillation thus requires both conditions,

Va > Vth and Vb < Vh   (10)

and when both hold, the two intervals repeat. The use of equation (1) throughout the cycle requires saturation up to the highest voltage, v = Vth:

Vov ≤ VDD − Vth   (11)

Condition (10) has a direct meaning in the current–voltage plane. By equation (4), Va > Vth states that the load current at Vth exceeds the off current there, and Vb < Vh states that the load current at Vh is below the on current there:

iL(Vth) > Vth/Roff, iL(Vh) < Vh/Ron   (12)

The load current falls with v, while the current of each ohmic state rises with v. Within the saturation range the load line therefore meets neither the off branch, which ends at Vth, nor the on branch, which begins at Vh. Let a straight segment join the end points (Vth, Vth/Roff) and (Vh, Vh/Ron). Since iL(Vh) > iL(Vth), condition (12) implies Vh/Ron > Vth/Roff, so the current on this segment rises as the voltage falls. It is a branch of negative differential resistance. The load line passes above one of its ends and below the other, and so crosses it once.

(b) Range of overdrive

Inserting equation (1) into condition (12) gives limits for I0:

Vth/{Roff[1 + λ(VDD − Vth)]} < I0 < Vh/{Ron[1 + λ(VDD − Vh)]}   (13)

The lower limit is

1.2 V / (100 kΩ × 1.08) = 11.1 µA

and the upper limit is

0.6 V / (2 kΩ × 1.14) = 263 µA

With Vov = √(2 I0/K), the range of overdrive becomes

0.149 V < Vov < 0.725 V

Condition (11) allows overdrives up to 0.800 V. The whole range satisfies it.

(c) Period at Vov = 0.3 V

The overdrive lies inside the range found in (b). The load parameters are

I0 = (1/2) × 1 mA/V² × (0.3 V)² = 45.0 µA
RL = 1/(0.1 V⁻¹ × 45.0 µA) = 222 kΩ
VL = 2.0 V + 1/(0.1 V⁻¹) = 12.0 V

Equation (5) gives the divider voltages:

Va = 12.0 V × 100 kΩ / 322 kΩ = 3.724 V
Vb = 12.0 V × 2 kΩ / 224 kΩ = 0.1070 V

Here Va exceeds VDD. It is the target of the extrapolated saturation line, and the node does not reach it, because the switch turns on at Vth.

The time constants are

C(RL||Roff) = 1 pF × 69.0 kΩ = 69.0 ns
C(RL||Ron) = 1 pF × 1.98 kΩ = 1.98 ns

Equations (8) and (9) then yield

t_off = 69.0 ns × ln(3.124 V / 2.524 V) = 14.7 ns
t_on = 1.98 ns × ln(1.093 V / 0.4930 V) = 1.58 ns

The period and the frequency are

T = 16.3 ns, 1/T = 61.4 MHz

The switch is on for 9.69 % of the period.

For the load line, the currents at the two ends of the joining segment are:

At v = Vth: load 48.6 µA, switch in the off state 12.0 µA
At v = Vh: load 51.3 µA, switch in the on state 300 µA

Let A = iL(Vth) − Vth/Roff = 36.6 µA and B = Vh/Ron − iL(Vh) = 249 µA. The difference between load current and segment current is linear in v, equal to A at Vth and to −B at Vh. It vanishes at

v = Vth − (Vth − Vh) A/(A + B) = 1.12 V   (14)

The difference increases with v. If the switch current followed the segment without delay, a small rise of v above this point would make the capacitor current positive and v would rise further, and a small fall would likewise grow. The crossing is then an unstable operating point.

The ideal current source follows from λ → 0 at fixed I0. Equation (5) then gives Va = I0 Roff and Vb = I0 Ron, the time constants become C Roff and C Ron, and condition (13) becomes Vth/Roff < I0 < Vh/Ron. For the same I0 = 45.0 µA, the period of this limit is 18.3 ns. The finite output resistance of the transistor thus shortens the period here, since it raises the load current above I0 at each voltage of the cycle and the shorter charging time outweighs the longer discharge.

(d) Overdrives outside the range

For Vov = 0.1 V, equation (1) gives I0 = 5.00 µA, and equation (5) gives Va = 0.571 V. This is below Vth = 1.2 V. The node charges towards Va, the switch stays off, and no oscillation starts.

For Vov = 0.75 V, I0 = 281 µA and condition (11) still holds. The divider voltages are Va = 8.85 V and Vb = 0.639 V. Since Va > Vth, the node reaches Vth and the switch turns on. The voltage then falls towards Vb, which is above Vh = 0.6 V. The switch stays on, and the circuit settles at Vb.

(e) Shortest period

Let g(v) = 1 + λ(VDD − v), which is positive during the cycle. Integrating dt = C dv/(net current) over both intervals gives

T = ∫ C dv/[I0 g(v) − v/Roff] + ∫ C dv/[v/Ron − I0 g(v)]   (15)

with both integrals taken from Vh to Vth. Under condition (12) both denominators are positive over the whole interval and linear in I0. The reciprocal of a positive linear function with nonzero slope is strictly convex, so T is a strictly convex function of I0. At the lower limit of (13), Va approaches Vth and t_off diverges. At the upper limit, Vb approaches Vh and t_on diverges. The period therefore has a single minimum inside the range.

Numerical minimisation of t_off + t_on from equations (8) and (9) gives

Vov = 0.603 V, I0 = 182 µA
T = 5.95 ns, 1/T = 168 MHz

This period is less than half of the one found in (c). Below this overdrive, a larger load current shortens the period because the node charges faster. Above it, a larger load current lengthens the period because it delays the discharge to Vh by more than it shortens the charging.

RESULT

For the assumed parameters, the model oscillates for 0.149 V < Vov < 0.725 V. At Vov = 0.3 V its period is 16.3 ns. The formulas hold for two ohmic switch states, instantaneous transitions at Vth and Vh, a constant node capacitance, and a transistor that obeys equation (1) throughout the cycle.